# The Hertz-Knudsen Impingement Flux from the Maxwell Velocity Distribution

## 1. What the result decides

A growth calculation needs an arrival rate: how many atoms land on each surface site per second. What is known is often a source temperature and a vapour pressure. Someone must then decide whether a given cell setting supplies the intended rate, and which temperature and which pressure enter the conversion. For an ideal vapour at rest, the conversion is

$$
J=\frac{p}{\sqrt{2\pi m kT}} .\tag{1}
$$

Here $J$ is the number of atoms striking a planar surface per unit area and time, $m$ is the atomic mass, $k$ is Boltzmann's constant, and $p$ and $T$ are the pressure and temperature of the vapour. The temperature of the surface does not appear. Suppose a source is at 1100 K and a substrate at 800 K. Inserting the substrate temperature at fixed $p$ would multiply the flux by $\sqrt{1100/800}=1.17$, an error of 17% relative to the correct value.

The flux comes from an average of the normal velocity, but not over all atoms. In a gas at rest that average is zero, because as many atoms recede as approach. The average that counts arrivals keeps the approaching atoms only.

## 2. Assumptions and the velocity distribution

The vapour is dilute, classical and in equilibrium, with number density $n$. The $z$ axis points from the vapour into the surface, so an approaching atom has $v_z>0$. The algebra may be read in atomic units, with $m$ in electron masses and $kT$ in hartree. Planck's constant does not enter, and the formulas hold in any coherent units.

In equilibrium the probability of a velocity is proportional to $e^{-E/kT}$ with $E=m(v_x^2+v_y^2+v_z^2)/2$. The exponential factorizes, so each component has its own distribution

$$
g(v)=C e^{-\alpha v^2},\qquad \alpha=\frac{m}{2kT}.
$$

To find $C$, let $I=\int_{-\infty}^{\infty}e^{-\alpha v^2}dv$. Its square is an integral over a plane, which is done in polar coordinates:

$$
I^2=2\pi\int_0^\infty \rho\, e^{-\alpha\rho^2}d\rho=2\pi\cdot\frac{1}{2\alpha}=\frac{\pi}{\alpha}.
$$

The total probability $CI$ must be one, so

$$
g(v)=\sqrt{\frac{m}{2\pi kT}}\;e^{-mv^2/(2kT)} .\tag{2}
$$

## 3. Counting the arrivals

Take a surface area $A$ and a short time $dt$. An atom with normal velocity $v_z>0$ arrives within $dt$ if its distance from the surface is less than $v_z\,dt$. For one velocity vector, the atoms that reach $A$ fill a slanted cylinder with base $A$ and height $v_z\,dt$. The slant depends on $v_x$ and $v_y$, but the volume $A v_z\,dt$ does not.

The number of such atoms is density times volume times probability. The lateral velocities integrate to one, which leaves

$$
J=n\int_0^\infty v\,g(v)\,dv .\tag{3}
$$

The lower limit is zero because receding atoms do not arrive. Collisions between atoms do not alter the count: as $dt\to0$ the cylinder becomes much shorter than the distance between collisions, and the distribution next to the wall is the equilibrium one by assumption.

With $w=mv^2/(2kT)$ we have $v\,dv=(kT/m)\,dw$, and therefore

$$
\int_0^\infty v\,e^{-mv^2/(2kT)}dv=\frac{kT}{m}\int_0^\infty e^{-w}dw=\frac{kT}{m}.\tag{4}
$$

Equation (3) becomes

$$
J=n\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}=n\sqrt{\frac{kT}{2\pi m}} .\tag{5}
$$

By symmetry, half the atoms approach. Their mean normal speed $v_+$ therefore follows from $J=(n/2)v_+$:

$$
v_+=\sqrt{\frac{2kT}{\pi m}} .\tag{6}
$$

## 4. From density to pressure

Pressure is momentum delivered per unit area and time. An approaching atom brings normal momentum $mv_z$, so the arriving atoms deliver $n\int_0^\infty m v^2 g(v)\,dv$. In equilibrium the atoms leaving the wall have the mirror-image distribution, and their recoil contributes the same amount. This does not require each atom to bounce like a ball. The sum is

$$
p=nm\int_{-\infty}^{\infty}v^2g(v)\,dv=nm\langle v_z^2\rangle .
$$

Since $I(\alpha)=\sqrt{\pi/\alpha}$, differentiation under the integral gives

$$
\langle v_z^2\rangle=-\frac{1}{I}\frac{dI}{d\alpha}=\frac{1}{2\alpha}=\frac{kT}{m}.
$$

Hence $p=nkT$. Putting $n=p/(kT)$ into (5) gives

$$
J=\frac{p}{kT}\sqrt{\frac{kT}{2\pi m}}=\frac{p}{\sqrt{2\pi mkT}},
$$

which is equation (1).

At fixed density, heating the gas raises the flux as $\sqrt T$, because the atoms move faster. At fixed pressure it lowers the flux as $1/\sqrt T$, because the density falls as $1/T$. At fixed $p$ and $T$, heavier atoms arrive less often, as $1/\sqrt m$.

A numerical gas can test (1) without using the integrals. Two million atoms were placed at random in a slab in front of a wall, with Maxwellian velocities, and those reaching the wall in a fixed time were counted. There were 98,638 hits. The pressure was measured from the impulse of these hits, taken as elastic reflections. The hit rate divided by the prediction of (1) with that measured pressure was 1.0006. The count enters both the hit rate and the impulse, so its own sampling error, $1/\sqrt{98638}=0.3\%$, cancels in this ratio. What remains is the scatter in the mean normal velocity of the hits. Its relative spread per hit is $\sqrt{4/\pi-1}=0.52$, so the sampling error of the ratio is $0.52/\sqrt{98638}=0.17\%$.

## 5. Directions and energies of the arriving atoms

Let $f(v)$ be the probability density in three-dimensional velocity space, $v$ now being the speed. The mean speed is

$$
\bar v=4\pi\int_0^\infty v^3f(v)\,dv
=4\pi\left(\frac{m}{2\pi kT}\right)^{3/2}\int_0^\infty v^3e^{-mv^2/(2kT)}dv .
$$

The substitution used in (4) gives $v^3dv=2(kT/m)^2w\,dw$. Since $\int_0^\infty we^{-w}dw=1$, the last integral is $2(kT/m)^2$, and

$$
\bar v=\frac{8\pi}{(2\pi)^{3/2}}\sqrt{\frac{kT}{m}}=\sqrt{\frac{8kT}{\pi m}},\qquad J=\frac{n\bar v}{4}.\tag{7}
$$

The second relation follows by comparison with (5), since $\bar v/4=\sqrt{kT/(2\pi m)}$.

Now keep the direction. Atoms arriving at angle $\theta$ to the normal, within solid angle $d\Omega$, have normal velocity $v\cos\theta$. Their flux is

$$
dJ=n\cos\theta\,d\Omega\int_0^\infty v^3f(v)\,dv
=\frac{n\bar v}{4\pi}\cos\theta\,d\Omega
=\frac{J}{\pi}\cos\theta\,d\Omega .\tag{8}
$$

The cosine is the same factor that made the cylinder's height $v_z\,dt$. The fraction arriving within angle $\theta_0$ of the normal is

$$
\frac1\pi\int_0^{\theta_0}\cos\theta\;2\pi\sin\theta\,d\theta=\sin^2\theta_0 .
$$

This is 0.25 for 30° and 0.75 for 60°. The counted hits gave 0.2503 and 0.7487.

Fast atoms arrive more often than slow ones, so arriving atoms carry more energy than the average atom in the gas. Their mean normal energy is weighted by $v_z$:

$$
\frac{\tfrac m2\int_0^\infty v^3e^{-mv^2/(2kT)}dv}{\int_0^\infty ve^{-mv^2/(2kT)}dv}
=\frac m2\,\frac{2(kT/m)^2}{kT/m}=kT .
$$

Each lateral component keeps its usual $kT/2$, since it does not affect the chance of arrival. The total is $2kT$, compared with $3kT/2$ in the gas. The counted hits gave $2.0017\,kT$.

## 6. Three cases that need care

**A surface that keeps every atom.** If nothing returns, the vapour near the wall lacks its receding half. Suppose the approaching half is still Maxwellian, with density $n/2$. Equation (5) is unchanged, since it used only approaching atoms. The force per area, however, is half that of Section 4, because the recoil is missing. The $p$ in (1) is then the pressure of the full equilibrium gas with the same approaching half, not the force on this wall.

**A streaming vapour.** Let the gas move toward the surface with velocity $u$. The distribution becomes $g(v-u)$, and with $v=w+u$

$$
J(u)=n\int_{-u}^{\infty}(w+u)\,g(w)\,dw .
$$

The first term integrates as in (4), but from a shifted limit. The second contains the probability that $w>-u$. Together,

$$
J(u)=n\sqrt{\frac{kT}{2\pi m}}\,e^{-mu^2/(2kT)}+\frac{nu}{2}\left[1+\operatorname{erf}\!\left(u\sqrt{\frac{m}{2kT}}\right)\right].
$$

At $u=0$ this is (5). For small $u$ the first correction is $nu/2$, which relative to $n\bar v/4$ is $2u/\bar v$. A drift of 5% of the mean speed therefore raises the flux by about 10%. For a stream much faster than the thermal motion, $J\to nu$, and (1) no longer applies.

**Arrival and growth.** $J$ counts arrivals. If a fraction $s$ sticks, the surface gains $sJ$ and loses whatever evaporates. For a condensed phase and its vapour at one temperature, gain and loss balance at the equilibrium pressure $p_e$, so the loss is $sp_e/\sqrt{2\pi mkT}$. If neither $s$ nor the loss changes with $p$, the net rate is

$$
J_{\rm net}=\frac{s\,(p-p_e)}{\sqrt{2\pi mkT}} .
$$

At one common temperature, growth then requires $p>p_e$. If the vapour comes from a hotter source, comparing pressures is not enough: the flux that sticks must exceed the flux that evaporates from the surface.

## 7. From the wall flux to a beam

Replace part of the wall by a thin orifice of radius $a$. If it disturbs the gas little, atoms pass through it with the flux and directions of (8). A wafer lies parallel to it at distance $L$. Consider a wafer point at offset $r$ from the axis, and an orifice element $dA_o$ at distance $R$ from that point. Both surfaces are inclined to the line of flight by the same angle, with $\cos\theta=L/R$.

A small wafer area $dA$ subtends the solid angle $dA\cos\theta/R^2$. Multiplying by $J\cos\theta/\pi$ and summing over the orifice gives the flux on the wafer:

$$
J_b=\frac J\pi\int\frac{\cos^2\theta}{R^2}\,dA_o=\frac{J}{\pi}\int\frac{L^2}{R^4}\,dA_o .\tag{9}
$$

On the axis, a ring of radius $\rho$ has $R^2=L^2+\rho^2$, so

$$
J_b(0)=2JL^2\int_0^a\frac{\rho\,d\rho}{(L^2+\rho^2)^2}
=JL^2\left[\frac1{L^2}-\frac1{L^2+a^2}\right]
=\frac{J\,a^2}{L^2+a^2}.\tag{10}
$$

Off the axis with $a\ll L$, the distance is nearly the same for the whole orifice, $R^2\approx L^2+r^2$, and its area is $\pi a^2$:

$$
J_b(r)\approx\frac{J\,a^2L^2}{(L^2+r^2)^2}.\tag{11}
$$

When $a$ grows very large, (10) tends to $J$, the full wall flux. This is a check on the geometry only: a real opening leaves the gas undisturbed only if it is small compared with the cell and with the mean free path (Section 9).

## 8. Worked example: an indium cell

Take indium vapour at 1100 K with $p=1.0\times10^{-3}$ Torr, a rough value for its vapour pressure there, and a rounded mass of 115 u. The orifice radius is 0.25 cm and the wafer is 15 cm away.

The thermal energy is $kT=0.0948$ eV. One Torr is $8.32\times10^{-7}$ eV/nm³, so

$$
n=\frac{p}{kT}=\frac{8.32\times10^{-10}}{0.0948}\ \mathrm{nm^{-3}}=8.78\times10^{-9}\ \mathrm{nm^{-3}} .
$$

For the speed, 1 eV/u equals $9.649\times10^7$ m²/s²:

$$
\bar v=\sqrt{\frac{8\times0.0948\times9.649\times10^7}{\pi\times115}}\ \mathrm{m/s}=450\ \mathrm{m/s}.
$$

Approaching atoms have half this value, 225 m/s, as their mean normal speed. With $\bar v=4.50\times10^{11}$ nm/s, equation (7) gives

$$
J=\frac{8.78\times10^{-9}\times4.50\times10^{11}}{4}\ \mathrm{nm^{-2}s^{-1}}=988\ \mathrm{nm^{-2}s^{-1}},
$$

or $9.88\times10^{16}$ cm⁻² s⁻¹. Direct quadrature of (3) gives the same flux. Arriving atoms carry $2kT=0.190$ eV on average, against 0.142 eV in the gas.

The beam factor at the wafer centre is

$$
\frac{a^2}{L^2+a^2}=\frac{0.0625}{225.0625}=2.777\times10^{-4}.
$$

The beam flux is therefore $988\times2.777\times10^{-4}=0.274$ nm⁻² s⁻¹, or $2.74\times10^{13}$ cm⁻² s⁻¹. With a rounded 6 cation sites per nm² on GaAs(001), the arrival rate is $0.274/6=0.046$ monolayer per second, or one monolayer in about 22 s. At the edge of a wafer of radius 2.5 cm, (11) gives $(225/231.25)^2=0.947$ of the central flux. The loss is 5.3% relative to the centre.

## 9. What the ideal picture leaves out

**Loss through the orifice.** Let the melt have radius 1.0 cm and lie 2.0 cm below the lid. It absorbs every atom that returns and emits the saturated flux $J_s$, the value of (1) at the vapour pressure. The other walls re-emit every atom by the cosine law. Collisionless flights were traced in this cell. With the orifice closed, lid and side wall should each receive $J_s$. They received 0.994 and 0.998 of it, within the test's tolerance of 2%.

With the orifice open, the flux through it is $0.957\pm0.004$ of $J_s$, a loss of 4 to 5%. The melt area is 16 times the orifice area, so conservation of atoms fixes the mean flux returning to the melt at $1-0.957/16=0.940$ of $J_s$. The flux is no longer uniform: the orifice receives somewhat more per unit area than the melt does on average.

The wafer beam is affected differently. The line from the wafer edge through the far rim of the orifice meets the melt plane 0.62 cm from the axis, inside the melt radius. Every wafer point thus sees only melt through the orifice. Without collisions its beam carries the full $J_s$, and the result of Section 8 needs no reduction for this loss.

**Collisions.** The relative velocity of two independent atoms has twice the variance of one atom's velocity in each component, so the mean relative speed is $\sqrt2\,\bar v$. An atom of collision cross section $\sigma$ collides at the rate $n\sigma\sqrt2\,\bar v$, and its mean free path is

$$
\lambda=\frac{\bar v}{\sqrt2\,n\sigma\bar v}=\frac{1}{\sqrt2\,n\sigma}.
$$

A rough $\sigma=1$ nm² gives $\lambda=8.1$ cm. Outside the orifice the density drops over a distance of order $a$, so $a/\lambda=0.031$ sets an upper scale for scattering in the beam: at most a few per cent, an estimate and not a computed loss. Inside the cell, the 2.0 cm path from melt to lid is a quarter of $\lambda$, so some atoms reaching the wafer were last scattered in slightly depleted vapour. The statement that the beam carries the full $J_s$ is therefore approximate.

**Attraction between atoms.** In a dilute gas with pair energy $U(r)$, the density around an atom is $ne^{-U/kT}$. The excess number of neighbours is

$$
N_{\rm ex}=n\int_0^\infty\left(e^{-U(r)/kT}-1\right)4\pi r^2dr .
$$

A Morse well with rough parameters (depth 1 eV, radius 0.3 nm, steepness 15 nm⁻¹) gives $1.5\times10^{-5}$. The well is ten times deeper than $kT$, but at this density partners are so rare that the ideal-gas law suffices.

## 10. Beside a real growth chamber

An arrival rate of a few hundredths of a monolayer per second lies in the range used for slow indium deposition on GaAs, for instance when InAs islands are grown. Ordinary layer growth is often run nearer one monolayer per second. One assumption that many real cells break is the small orifice, since their crucibles are open. To see how far this moves the number, keep the temperature and pressure fixed and let the wafer centre see the whole melt, of radius 1.0 cm at distance 17 cm. Equation (10) then gives the factor $1/(1+17^2)=3.4\times10^{-3}$, about 12 times larger, and the arrival rate rises to roughly 0.6 monolayer per second. This estimate neglects atoms re-emitted by the part of the side wall that the wafer now sees; in collisionless flow with cosine-law walls they add about 14%, which brings the rate to about 0.65 monolayer per second. It also neglects collisions, which matter more for the wider source. The size of the opening thus outweighs every correction in Section 9.

Two further limits apply. Real cells are usually tilted to the wafer normal, not parallel to the wafer as in (9). For the small orifice aimed at the wafer centre from 15 cm and tilted by 30°, the central flux falls by $\cos 30^\circ=0.87$, and the flux at the wafer edge ranges from 0.76 to 1.24 of the central value unless the wafer rotates. The 5.3% edge loss of Section 8 belongs to the parallel geometry only. Also, these are arrival rates, not growth rates. On a hot substrate indium re-evaporates: free liquid indium at 800 K would lose roughly 0.09 nm⁻² s⁻¹, about a third of the beam flux of Section 8, while the loss from a growing compound surface depends on its bonding and is not computed here.

The pressure needs equal attention. $J$ is proportional to $p$, so a relative error in the vapour pressure passes in full to the arrival rate. The rate quoted here is as rough as the pressure it starts from. Near 1100 K the vapour pressure of indium rises by about 2% per kelvin, so an error of 10 K in the source temperature changes the rate by about a quarter. The remaining values are listed in the numerical output below.

## Values computed for the example and the checks

```
Vapour temperature: 1100 K
Vapour pressure (rough): 1.0e-03 Torr
Atomic mass (rounded): 115 u
Thermal energy kT: 0.0948 eV
Number density: 8.779e-09 nm^-3
Mean speed: 450.0 m/s
Mean normal speed of approaching atoms: 225.0 m/s
Impingement flux, formula: 987.6 nm^-2 s^-1
Impingement flux, quadrature: 987.6 nm^-2 s^-1
Impingement flux, converted: 9.876e+16 cm^-2 s^-1
Mean energy in the gas, 3kT/2: 0.1422 eV
Mean energy of arriving atoms, 2kT: 0.1896 eV
Random gas: number of hits: 98638
Random gas: hit rate / formula with measured pressure: 1.0006
Random gas: fraction arriving within 30 deg: 0.2503
Random gas: fraction arriving within 60 deg: 0.7487
Random gas: mean arriving energy / kT: 2.0017
Random gas: mean relative speed / mean speed: 1.4143
Orifice radius: 0.25 cm
Orifice-wafer distance: 15.0 cm
Wafer radius: 2.5 cm
Beam flux / wall flux at wafer centre: 2.7770e-04
Beam flux at wafer centre: 0.2743 nm^-2 s^-1
Beam flux at wafer centre, converted: 2.743e+13 cm^-2 s^-1
Site density (rounded): 6.0 nm^-2
Arrival rate at wafer centre: 0.0457 monolayer/s
Beam loss at wafer edge: 5.33 %
Melt radius: 1.0 cm
Melt-lid distance: 2.0 cm
Closed cell: lid flux / melt flux: 0.9941
Closed cell: side-wall flux / melt flux: 0.9975
Open cell: orifice flux / saturated flux: 0.957
Open cell: standard error of that ratio: 0.004
Melt radius seen from wafer edge: 0.62 cm
Collision cross section (rough): 1.0 nm^2
Mean free path: 8.1 cm
Orifice radius / mean free path: 0.031
Morse well depth (rough): 1.0 eV
Morse well radius (rough): 0.3 nm
Morse steepness (rough): 15 nm^-1
Excess neighbours per atom: 1.5e-05
```
